\section{Nearsightedness of the density in one dimension}

\subsection*{Premises}

Independent electrons move on a line at zero temperature and fill all states below a chemical potential $\mu$. Densities are per spin, and units with $\hbar^2/2m=1$ are used until the numerical illustration. The unperturbed and perturbed Hamiltonians are
\begin{equation}
H_0=-\frac{d^2}{dx^2}+V(x),\qquad H=H_0+w(x),\qquad w(x)=0\quad\text{for }x>0 .
\end{equation}
The host potential $V$ is either zero or a real, bounded function of period $a$. The perturbation $w$ is the whole change of the one-electron potential. It is real, piecewise continuous and bounded below, but no limit is set on its size or on how far it extends to the left. It may also be a hard wall at some $x\le0$, where the wave functions vanish. The chemical potential is the same for $H$ and $H_0$ and is not an eigenvalue of $H$.

We seek the change $\delta n(x)=n(x)-n_0(x)$ of the density at $x>0$. The density is called nearsighted if this change tends to zero with distance, whatever the strength of $w$.

\subsection*{The density change as a contour integral}

By the spectral theorem the resolvent $G(z)=(z-H)^{-1}$ has the diagonal elements
\begin{equation}
G(x,x;z)=\int\frac{\rho(x,E)}{z-E}\,dE ,
\label{eq:spectral}
\end{equation}
where the local density of states $\rho$ includes any bound states. The density is the integral of $\rho$ up to $\mu$. By Cauchy's formula it equals $(2\pi i)^{-1}\oint G\,dz$ on a counterclockwise contour that crosses the real axis at $\mu$ and below the spectrum. Since $G(x,x;z^*)=G(x,x;z)^*$, the lower half of the contour contributes minus the complex conjugate of the upper half. Subtracting the same expression for $H_0$, whose resolvent is $G_0$, gives
\begin{equation}
\delta n(x)=\frac1\pi\operatorname{Im}\int_C\delta G(x;z)\,dz ,\qquad
\delta G(x;z)=G(x,x;z)-G_0(x,x;z),
\label{eq:contour}
\end{equation}
where $C$ runs from $\mu$ through the upper half-plane to a real point below both spectra.

For non-real $z$ the equation $H_0u=zu$ has a solution $u_+$ that decays as $x\to+\infty$ and a solution $u_-$ that decays as $x\to-\infty$. Their Wronskian $W=u_-u_+'-u_-'u_+$ is independent of $x$. With $x_<$ and $x_>$ the smaller and the larger of $x$ and $x'$,
\begin{equation}
G_0(x,x';z)=\frac{u_-(x_<)\,u_+(x_>)}{W}.
\end{equation}
Indeed, this function solves the homogeneous equation for $x\ne x'$ and decays on both sides, and its slope jumps by $1$ at $x=x'$, as $(z-H_0)G_0=\delta(x-x')$ requires.

The same construction applies to $H$. On $x>0$ the differential equation is unchanged, so the solution that decays to the right is still $u_+$ there. The solution $\phi$ that decays to the left, or vanishes at the wall, is there a combination of $u_-$ and $u_+$. Its coefficient of $u_-$ cannot vanish, because $\phi$ would then be a normalisable eigenfunction of a self-adjoint operator with a non-real eigenvalue. We may therefore normalise it as
\begin{equation}
\phi(x)=u_-(x)+R(z)\,u_+(x),\qquad x\ge0 .
\label{eq:phi}
\end{equation}
The Wronskian of $\phi$ and $u_+$ is again $W$, so that $G(x,x;z)=\phi(x)u_+(x)/W$ and
\begin{equation}
\delta G(x;z)=\frac{R(z)\,u_+(x)^2}{W}.
\label{eq:dG}
\end{equation}
The perturbation thus enters, to all orders, through the single function $R(z)$, and the dependence on $x$ is fixed by the host.

Equation~\eqref{eq:dG} can be written as $\delta G(x;z)=\delta G(0;z)\,[u_+(x)/u_+(0)]^2$. Let $|z|\to\infty$ with $\operatorname{Re}z$ bounded above. The first factor stays bounded, by Eq.~\eqref{eq:spectral} and because both spectra are bounded below. The second falls as $\exp(-2x\sqrt{-z})$, with the principal root, because $V$ is bounded. Distant arcs then contribute nothing for $x>0$, and $C$ may be replaced by a path from $\mu$ to infinity in the upper half-plane on which $\operatorname{Re}z$ is bounded above.

\subsection*{Free electrons}

For $V=0$ put $z=k^2$ with $\operatorname{Im}k>0$, and $\mu=k_F^2$ with $k_F>0$. Then $n_0=k_F/\pi$, $u_\pm=e^{\pm ikx}$ and $W=2ik$, so that $\delta G\,dz=-iR\,e^{2ikx}\,dk$. Regard $R$ as a function of $k$ and choose the path $k=k_F+iq$ with $0<q<\infty$, on which $\operatorname{Re}z\le\mu$. Equation~\eqref{eq:contour} becomes
\begin{equation}
\delta n(x)=\frac1\pi\operatorname{Im}\left[e^{2ik_Fx}\int_0^\infty R(k_F+iq)\,e^{-2qx}\,dq\right].
\label{eq:free}
\end{equation}

To bound $R$, note that $H\phi=z\phi$ with a real potential implies $(\operatorname{Im}\phi^*\phi')'=-\operatorname{Im}z\,|\phi|^2$. Integrate from $-\infty$, or from the wall, up to the origin. The lower limit contributes nothing and $\operatorname{Im}z=2k_Fq>0$, so $\operatorname{Im}\phi^*(0)\phi'(0)\le0$. Equation~\eqref{eq:phi} gives $\phi(0)=1+R$ and $\phi'(0)=ik(R-1)$, and the inequality reads
\begin{equation}
k_F\left(|R|^2-1\right)-2q\operatorname{Im}R\le0 .
\end{equation}
With $s=q/k_F$ and $\operatorname{Im}R\le|R|$ it follows that $|R|^2-2s|R|-1\le0$. Hence $|R|$ cannot exceed the positive root of this quadratic:
\begin{equation}
|R(k_F+iq)|\le s+\sqrt{1+s^2}\le1+s+\frac{s^2}{2}.
\label{eq:Rbound}
\end{equation}
Inserting this in Eq.~\eqref{eq:free} and using $\int_0^\infty q^je^{-2qx}\,dq=j!/(2x)^{j+1}$, we obtain
\begin{equation}
|\delta n(x)|\le\frac{1}{2\pi x}\left[1+\frac{1}{2k_Fx}+\frac{1}{(2k_Fx)^2}\right].
\label{eq:bound}
\end{equation}
This bound holds at every $x>0$ and contains no property of $w$.

For the form at large $x$, suppose that $R(k_F+iq)$ has a limit $R(k_F)$ as $q\to0$. By Eq.~\eqref{eq:phi} this limit is the reflection amplitude for a wave incident from the right at the Fermi energy, with its phase referred to $x=0$. By Eq.~\eqref{eq:Rbound}, $|R(k_F)|\le1$. The substitution $q=t/2x$ turns the integral in Eq.~\eqref{eq:free} into $(2x)^{-1}\int_0^\infty R(k_F+it/2x)\,e^{-t}\,dt$. Equation~\eqref{eq:Rbound} supplies an integrable majorant, so by dominated convergence the integral over $t$ tends to $R(k_F)$. Therefore
\begin{equation}
\delta n(x)=\frac{\operatorname{Im}\left[R(k_F)\,e^{2ik_Fx}\right]}{2\pi x}+o(1/x),\qquad x\to\infty .
\label{eq:metal}
\end{equation}
The leading term oscillates with period $\pi/k_F$, and its amplitude is at most $1/(2\pi x)$.

\subsection*{Insulator}

Now let $V$ be periodic and let $\mu$ lie in a gap between two bands of $H_0$. By Floquet's theorem
\begin{equation}
u_+(x)=e^{-\lambda(z)x}\,p(x;z),\qquad p(x+a;z)=\pm p(x;z),
\end{equation}
with a sign fixed by the gap. The decay constant $\lambda$ is real and positive in the gap, vanishes at both band edges, and continues analytically into the upper half-plane. For a periodic potential the Thouless formula, in differentiated form, states that
\begin{equation}
\lambda'(z)=\int\frac{dN(E)}{z-E},
\label{eq:thouless}
\end{equation}
where $N(E)$ is the number of states of $H_0$ below $E$ per unit length and spin. For real $z$ in the gap it gives $\lambda''=-\int dN/(z-E)^2<0$. Thus $\lambda$ has a single maximum in the gap, at an energy $E_b$, and near it
\begin{equation}
\lambda(z)=\kappa-\tfrac12\beta\,(z-E_b)^2+O\!\left((z-E_b)^3\right),\qquad
\kappa=\lambda(E_b),\quad\beta=-\lambda''(E_b)>0 .
\label{eq:saddle}
\end{equation}
Inverting this relation shows that the energy, as a function of the complex wave number, has a square-root branch point there. We call $\kappa$ the branch-point decay constant.

Assume that $H$ has no spectrum in the closed interval between $\mu$ and $E_b$. Then $\delta G$ is analytic on this interval, and the start of $C$ can be moved to $E_b$. On the vertical path $z=E_b+i\eta$, Eqs.~\eqref{eq:contour} and \eqref{eq:dG} give
\begin{equation}
\delta n(x)=\frac1\pi\operatorname{Re}\int_0^\infty A(x;E_b+i\eta)\,e^{-2\lambda(E_b+i\eta)x}\,d\eta ,\qquad
A(x;z)=\frac{R(z)\,p(x;z)^2}{W}.
\label{eq:vertical}
\end{equation}
The amplitude $A$ has period $a$ in $x$. Being equal to $e^{2\lambda x}\delta G$, it is analytic near $E_b$ and real for real $z$ there.

Along the path, Eq.~\eqref{eq:thouless} yields
\begin{equation}
\frac{d}{d\eta}\operatorname{Re}\lambda(E_b+i\eta)=\int\frac{\eta\,dN(E)}{(E_b-E)^2+\eta^2}>0\qquad(\eta>0),
\end{equation}
so the modulus of the exponential in Eq.~\eqref{eq:vertical} is largest at $\eta=0$. When $x$ grows by whole periods $A$ does not change, and Laplace's method applies. By Eq.~\eqref{eq:saddle} the exponential near $\eta=0$ is $e^{-2\kappa x}e^{-\beta x\eta^2}$, and
\begin{equation}
\frac1\pi\int_0^\infty e^{-\beta x\eta^2}\,d\eta=\frac{1}{2\sqrt{\pi\beta x}} .
\end{equation}
In the expansion of the integrand about $\eta=0$ the terms odd in $\eta$ are imaginary and drop out of the real part. The first correction is therefore smaller by a factor of order $1/x$, and
\begin{equation}
\delta n(x)=\frac{e^{-2\kappa x}}{2\sqrt{\pi\beta x}}\left[A(x;E_b)+O(1/x)\right],\qquad x\to\infty .
\label{eq:insulator}
\end{equation}
The envelope $x^{-1/2}e^{-2\kappa x}$ belongs to the host, while $w$ sets the prefactor through $R(E_b)$.

If instead isolated levels $E_j$ of $H$ lie strictly between $\mu$ and $E_b$, moving the contour crosses poles of $G$ with residues $|\psi_j(x)|^2$, where $\psi_j$ is the normalised bound state. An occupied level above $E_b$ adds $|\psi_j(x)|^2$ to Eq.~\eqref{eq:insulator}, and an empty level below $E_b$ subtracts it. For $x>0$ the state $\psi_j$ is proportional to $u_+$ at $E_j$. Its contribution thus decays as $e^{-2\lambda(E_j)x}$, which is slower because $\lambda(E_j)<\kappa$. Equation~\eqref{eq:insulator} consequently describes the case in which the gap levels below $E_b$ are filled, those above are empty and none lies at $E_b$. This includes a perturbation that creates no gap state.

\subsection*{Distance needed for a given accuracy}

Cutting off the system on the left by a hard wall is a perturbation of the kind considered, so these results fix how far from a cut the density is reproduced. For free electrons put $y=2k_Fx$ and divide Eq.~\eqref{eq:bound} by $n_0$:
\begin{equation}
\frac{|\delta n|}{n_0}\le\frac1y+\frac1{y^2}+\frac1{y^3}.
\label{eq:relative}
\end{equation}
For $y>1$ the right side is less than the full geometric series, whose sum is $1/(y-1)$. The relative change is therefore below a tolerance $\epsilon$ for all
\begin{equation}
x\ge x_\epsilon=\frac{1+1/\epsilon}{2k_F},
\label{eq:range}
\end{equation}
whatever the size and nature of the region that is altered. In the insulator, under the premises of Eq.~\eqref{eq:insulator} and for a given $w$, a sufficient distance grows as $\ln(1/\epsilon)/2\kappa$ when $\epsilon\to0$.

\subsection*{Illustration: the hard-wall end of a sodium wire}

As a model of a sodium atomic wire, take a chain with an assumed spacing $d=0.35$~nm. Each atom is assumed to supply one electron, which moves with the free-electron mass $m$ in a single transverse mode and a uniform potential. The wire occupies $x>0$ and ends at a hard wall at $x=0$. The numbers below belong to this model.

Counting both spins, $2k_F/\pi=1/d$. Hence $k_F=\pi/2d=4.49$~nm$^{-1}$, $n_0=1.43$~nm$^{-1}$ and $\mu=\hbar^2k_F^2/2m=0.767$~eV. The condition $\phi(0)=0$ gives $R=-1$ for every $k$, so Eq.~\eqref{eq:free} reduces to the leading term of Eq.~\eqref{eq:metal} with no remainder:
\begin{equation}
\delta n(x)=-\frac{\sin2k_Fx}{2\pi x},\qquad\frac{\delta n}{n_0}=-\frac{\sin y}{y}.
\end{equation}
Summing the standing waves directly, $n(x)=(2/\pi)\int_0^{k_F}\sin^2kx\,dk$, gives the same result. The period of the oscillation is $2d=0.700$~nm. The table compares it with the bound at four points where $|\sin y|=1$.

\begin{center}
\begin{tabular}{cccc}
\hline
$x/d$ & $x$ (nm) & $\delta n/n_0$ & bound \eqref{eq:relative}\\
\hline
2.5 & 0.875 & $-0.1273$ & $0.1456$\\
5.5 & 1.93 & $0.0579$ & $0.0614$\\
10.5 & 3.67 & $-0.0303$ & $0.0313$\\
31.5 & 11.0 & $0.0101$ & $0.0102$\\
\hline
\end{tabular}
\end{center}

For a tolerance $\epsilon=0.01$, Eq.~\eqref{eq:range} gives $x_\epsilon=11.3$~nm, or 32.1 atomic spacings. Beyond this distance the density of the model wire is within the tolerance for the hard wall and for every other termination that satisfies the premises. In the last row of the table, less than one spacing short of $x_\epsilon$, the hard wall still changes the density by more than $\epsilon$, so this distance cannot be shortened by a full spacing.